Neutron pair weights of silica and the twice-counted Si-O pair

**Problem**

Silica glass, SiO₂, is measured by neutron diffraction. The coherent scattering lengths are b_Si = 4.15 fm and b_O = 5.80 fm. The total pair distribution function g(r) is normalised so that it tends to 1 at large r, and it is written as a weighted sum of three partial functions:

g(r) = w_SiSi g_SiSi(r) + w_SiO g_SiO(r) + w_OO g_OO(r).

Here g_ab(r) is the density of b atoms at distance r from an a atom, divided by the mean density of b atoms. Find the three weights. Then find the area that each nearest-neighbour shell contributes to 4πr²ρ g(r), where ρ is the number of atoms per volume.

**A tempting solution, which is wrong**

A pair of atoms scatters in proportion to the product of its scattering lengths, and each species occurs in proportion to its atomic fraction, c_Si = 1/3 or c_O = 2/3. This suggests

w_ab = c_a c_b b_a b_b / ⟨b⟩², with ⟨b⟩ = c_Si b_Si + c_O b_O.

The numbers are

c_Si b_Si = 4.15/3 = 1.3833 fm,
c_O b_O = 2 × 5.80/3 = 3.8667 fm,
⟨b⟩ = 5.2500 fm.

The three products, divided by ⟨b⟩² = 27.5625 fm², are 0.069 for Si-Si, 0.194 for Si-O and 0.542 for O-O.

**Where it fails**

At large r the positions of two atoms in a glass are uncorrelated, so each g_ab tends to 1. The total g(r) then tends to the sum of the weights. Before rounding, the values above add to 0.806, whereas the problem requires 1. The missing part is 0.194, which equals the Si-O entry itself.

The formula is correct for an ordered pair, with a silicon atom at the origin and an oxygen atom at distance r. Diffraction also contains the same pair seen from the oxygen atom. Si-Si and O-O have no second entry of this kind in the table of species, so the cure is not a common factor for all three weights. The scattered intensity shows how the counting goes.

**Right solution: from the intensity to the weights**

Assume single scattering and the static approximation, in which the energy exchanged with the atoms is neglected. Let b_j be the coherent scattering length of atom j, the same for all atoms of a species. For N atoms at positions r_j, the coherent intensity per atom is

I(Q)/N = (1/N) |Σ_j b_j exp(iQ·r_j)|²
= (1/N) Σ_i Σ_j b_i b_j exp[iQ·(r_i − r_j)].

The terms with i = j have exponential 1 and give

⟨b²⟩ = c_Si b_Si² + c_O b_O² = 28.1675 fm².

This self part carries no information about distances. In the remaining terms, (i, j) and (j, i) have opposite phases, so their imaginary parts cancel and the exponential may be replaced by a cosine. Both orders remain in the sum.

For Q ≠ 0 in a large periodic box, define the partial structure factors by

S_ab(Q) − 1 = [1/(N c_a c_b)] Σ_(i in a) Σ_(j in b, j≠i) cos[Q·(r_i − r_j)].

Sorting the terms i ≠ j by species then gives

I(Q)/N − ⟨b²⟩ = Σ_a Σ_b c_a c_b b_a b_b [S_ab(Q) − 1].

Both a and b run over Si and O, so there are four terms. The cosine is even, hence S_SiO = S_OSi, and the two mixed terms combine into one with a factor 2. Define the total structure factor by dividing the left side by ⟨b⟩²:

S(Q) − 1 = [I(Q)/N − ⟨b²⟩] / ⟨b⟩².

With each kind of pair now listed once,

S(Q) − 1 = w_SiSi (S_SiSi − 1) + w_SiO (S_SiO − 1) + w_OO (S_OO − 1).

Let p = c_Si b_Si/⟨b⟩, so that 1 − p = c_O b_O/⟨b⟩. The weights are

w_SiSi = p²,
w_SiO = 2p(1 − p),
w_OO = (1 − p)².

Their sum is [p + (1 − p)]² = 1.

**The same weights in real space**

Around an a atom, the mean density of b atoms at separation r is c_b ρ g_ab. There are N c_a atoms of type a, so the double sum defining S_ab becomes N c_a c_b ρ ∫ g_ab cos(Q·r) d³r. The prefactor cancels N c_a c_b. Replacing g_ab by g_ab − 1 changes nothing, because a uniform density integrates to zero at a nonzero Q allowed by the box. In an isotropic glass the cosine is averaged over directions, with u the cosine of the angle between Q and r:

½ ∫₋₁¹ cos(Qru) du = sin(Qr)/(Qr).

Therefore

S_ab(Q) − 1 = ρ ∫₀^∞ [g_ab(r) − 1] [sin(Qr)/(Qr)] 4πr² dr.

The transform is linear. If g(r) − 1 is related to S(Q) − 1 in the same way, then g − 1 is the sum of w_ab (g_ab − 1). Since the weights add to 1, the constants cancel and the form stated in the problem follows.

The divisor must be ⟨b⟩², not ⟨b²⟩. For two uncorrelated atoms the mean of b_i b_j is ⟨b⟩ × ⟨b⟩. Division by ⟨b²⟩ would give weights that add to 27.5625/28.1675 = 0.979, so the weighted sum of partials would tend to 0.979. A g(r) obtained by transforming S(Q) − 1 would still tend to 1, but it would exceed that weighted sum by the constant 0.021 and would not vanish at distances shorter than any bond. For the pair density weighted by b_i b_j, a finite sample of randomly placed atoms gave 0.9985 with the first divisor and 0.9771 with the second.

**Numbers**

p = 1.3833/5.2500 = 0.26349, and 1 − p = 0.73651. Hence

w_SiSi = 0.26349² = 0.069,
w_SiO = 2 × 0.26349 × 0.73651 = 0.388,
w_OO = 0.73651² = 0.542.

The rounded values add to 0.999; before rounding the sum is 1.

The weights can also be found without their formula. A periodic test network of 192 atoms was given random displacements. At 60 wave vectors, its total intensity was computed from the scattered amplitude and its three partial structure factors from sums over pairs. Solving for the coefficients that connect them gave 0.069428, 0.388128 and 0.542444, in agreement with the formula. The result was the same for rms displacements of 0.01 nm and 0.03 nm per axis, although the partial structure factors changed by 7.8 (rms) between the two cases, mainly at the few Bragg peaks of this periodic network. Within the static approximation, disorder changes the partial functions and leaves the weights alone.

**A weight is not a peak area**

Let N_ab be the number of b atoms in the first b shell around an a atom. By the definition of g_ab, the integral of 4πr² c_b ρ g_ab over that shell is N_ab. The shell therefore contributes to 4πr²ρ g(r) the area

A_ab = w_ab N_ab/c_b.

In a fully connected network of tetrahedra that share corners but no edges, each Si has 4 O neighbours. Each O links two Si, so each Si has 4 Si neighbours. Each O also sees three other O atoms in each of its two tetrahedra, which makes 6. Thus

A_SiSi = 0.0694 × 4/(1/3) = 0.83,
A_SiO = 0.3881 × 4/(2/3) = 2.33,
A_OO = 0.5424 × 6/(2/3) = 4.88.

Starting from oxygen gives the same Si-O area: N_OSi = 2 and 2/(1/3) = 6, equal to 4/(2/3). Direct sums of b_i b_j over the shells of the undisplaced test network reproduce all three areas. If the Si-O weight were counted once, a measured area of 2.33 would be read as 8 oxygen neighbours per silicon instead of 4.

**Other scattering lengths**

If both species had the same scattering length, p would equal c_Si and the weights would be 1/9, 4/9 and 4/9, the fractions of pairs in a random choice of atoms. The larger b_O shifts weight towards O-O.

For X-rays at Q = 0, neutral atoms scatter in proportion to their nuclear charges, 14 and 8. Then p = 14/(14 + 2 × 8) = 0.467, and the weights are 0.218, 0.498 and 0.284. Silicon is now much more visible. At larger Q the X-ray weights depend on Q through the atomic form factors. One neutron and one X-ray measurement supply two equations for three partial functions, so a third contrast or a structural model is still needed.

If one scattering length is negative, p leaves the interval from 0 to 1 and the mixed weight is negative. If ⟨b⟩ = 0, the weights diverge. The intensity remains finite, and the undivided coefficients c_a c_b b_a b_b must then be used.

**How far the numbers hold for real silica**

The scattering lengths are given to 0.01 fm, so each may be off by 0.005 fm. Differentiating ln p = ln(c_Si b_Si) − ln⟨b⟩ gives

dp/p = db_Si/b_Si − (c_Si db_Si + c_O db_O)/⟨b⟩
= (1 − p) db_Si/b_Si − (1 − p) db_O/b_O.

The second line uses c_Si/⟨b⟩ = p/b_Si and c_O/⟨b⟩ = (1 − p)/b_O. Errors of opposite sign are the worst case and give |dp| = 0.0004. The O-O weight then moves by 2(1 − p)|dp| = 0.0006, so its third decimal could be 2 or 3.

Composition matters more than this rounding only when the departure from SiO₂ is large enough: at SiO₁.₉₉₉ the O-O weight moves by just 0.0001. For SiO₁.₉₈, a deliberately large oxygen deficiency for ordinary silica glass, the weights are 0.070, 0.390 and 0.540. Wet silica can contain roughly 1000 ppm of hydroxyl by mass. This is a hydrogen fraction of 0.0012 of all atoms. With a rough b_H of −3.7 fm, the O-O weight rises to 0.544 and a small negative O-H weight of −0.0012 appears. Hydrogen also scatters incoherently, with a rough cross section of 80 barn. Per atom of glass this is 0.00118 × 80 = 0.094 barn, or 2.7 % of the self scattering 4π⟨b²⟩ = 3.54 barn. In this static estimate, the background is a larger disturbance than the change of the weights. The 80 barn apply to a bound proton. With hot neutrons the proton recoils, which makes the background fall towards large scattering angles, so it must be corrected as a function of angle.

A real measurement also departs from the static approximation. For an atom of mass M in a potential that depends on positions alone, a momentum kick ħQ along x changes the Hamiltonian H into

exp(−iQx) H exp(iQx) = H + ħQ p_x/M + ħ²Q²/(2M),

where p_x is the momentum operator. Its mean vanishes in a stationary bound state, so the mean energy transfer at fixed Q is ħ²Q²/(2M). Take a wavelength of 0.05 nm, roughly that of a hot-neutron diffractometer, for which the incident energy is 327 meV. At Q = 200 nm⁻¹ the transfer is 52 meV for oxygen and 30 meV for silicon, or 16 % and 9 % of the incident energy. These ratios are not errors of the weights, which are fixed by composition and scattering lengths. They show that the measured intensity needs an inelasticity correction before it is divided into partial functions.

The finite range of Q broadens the peaks. A single sharp distance r₀, transformed up to Q_max, gives

∫₀^Qmax sin(Qr) sin(Qr₀) dQ = ½ { sin[Q_max(r − r₀)]/(r − r₀) − sin[Q_max(r + r₀)]/(r + r₀) }.

Near r₀ the first term dominates. It falls to half its maximum where sin x/x = ½, with x = Q_max|r − r₀|, so the full width is 3.79/Q_max = 0.019 nm for Q_max = 200 nm⁻¹. Quadrature of the whole expression for r₀ = 0.16 nm gives 0.0192 nm instead of 0.0190 nm; the difference comes from the second term. In the test network the Si-O and O-O distances, 0.156 nm and 0.255 nm, are about five such widths apart. The O-O and Si-Si distances, 0.255 nm and 0.312 nm, are only three widths apart. The ripples beside each peak fall off as 1/x and overlap the neighbouring peak, whose height scales as A/r₀. For perfectly sharp shells the O-O peak has A/r₀ = 19.2 nm⁻¹ and x = 11.4 at the Si-Si distance, so its ripple envelope there is 1.7 nm⁻¹, about 0.6 of the Si-Si height of 2.7 nm⁻¹. A measured area therefore depends on how the ripples are treated, the weak Si-Si area most of all.

The numerical output below lists many of these values with more digits.

Computed values

```
Triples are in the order Si-Si, Si-O, O-O
b_Si, b_O (fm): 4.15  5.80
c_Si, c_O: 0.3333  0.6667
c_Si b_Si, c_O b_O (fm): 1.3833  3.8667
<b> (fm): 5.2500
<b>^2, <b^2> (fm^2): 27.5625  28.1675
p and 1-p: 0.263492  0.736508
neutron weights: 0.069428  0.388128  0.542444
weights to three digits: 0.069  0.388  0.542
sum of weights: 1.000000
sum of rounded weights: 0.999
Si-O weight if counted once: 0.1941
sum if Si-O counted once: 0.8059
cell edge of test network (nm): 0.72
atoms in test network: 192
wave vectors used: 60
recovered weights, rms shift 0.01 nm per axis: 0.069428  0.388128  0.542444
recovered weights, rms shift 0.03 nm per axis: 0.069428  0.388128  0.542444
rms change of partials between disorders: 7.821
peak distances in test network (nm): 0.3118  0.1559  0.2546
neighbours N_ab: 4  4  6
peak areas from w N/c: 0.8331  2.3288  4.8820
peak areas counted: 0.8331  2.3288  4.8820
random atoms, pair density over <b>^2: 0.9985
random atoms, pair density over <b^2>: 0.9771
X-ray weights at Q=0: 0.2178  0.4978  0.2844
rounding error of each b (fm): 0.005
largest weight change by rounding: 0.00021  0.00038  0.00059
estimated change of p by rounding: 0.00040
O per Si in deficient silica: 1.98
weights of deficient silica: 0.0705  0.3900  0.5396
hydroxyl content (ppm by mass): 1000
rough b_H (fm): -3.74
rough incoherent cross section of H (barn): 80
hydrogen atomic fraction: 0.00118
weights with hydroxyl: 0.0695  0.3886  0.5436
Si-H, O-H, H-H weights: -0.000442  -0.001238  0.000001
self cross section 4 pi <b^2> (barn): 3.540
H background / self scattering (%): 2.66
neutron wavelength (nm): 0.05
Q limit (1/nm): 200
incident energy (meV): 327.2
recoil energy of Si, O at Q limit (meV): 29.8  52.3
recoil / incident energy, Si, O (%): 9.1  16.0
test distance for truncation (nm): 0.16
truncation width factor: 3.791
truncation width, formula (nm): 0.01895
truncation width, quadrature (nm): 0.01924
```
